**Airy eigenfunctions and the Avron–Herbst propagator in a uniform field**

For $H=p^2/2m-Fx$ with constant force $F>0$, the energy-normalized eigenfunctions are $\mathrm{Ai}(-(x+E/F)/\ell)/(\ell\sqrt F)$, with $\ell=(\hbar^2/2mF)^{1/3}$ and any real energy $E$. Here $m$ is the mass, and $x$ and $p$ are position and momentum. The Avron–Herbst form writes the evolution over time $t$ as free motion, a displacement $Ft^2/2m$, an impulse $Ft$ and the phase $-F^2t^3/(6m\hbar)$. The program asserts the Airy form against contour quadrature, the normalization through overlaps of energy packets, and completeness through reconstruction of a Gaussian in momentum space. It checks the time-dependent formulas symbolically and compares the Avron–Herbst state, the Airy expansion and the kernel with diagonalization on a grid. In the example the three agree with the grid result to about $10^{-13}$ bohr$^{-1/2}$. The output also shows a negative-energy probability of 0.254 and a final width of 3.606 bohr, equal to the width without the field.

## Numerical check

```python
# Result under test: for H = p^2/(2m) - F x with constant force F > 0,
#   psi_E(x) = Ai(-(x + E/F)/ell) / (ell sqrt(F)),  ell = (hbar^2/(2 m F))^(1/3),
# are complete and normalized to delta(E - E'), and
#   exp(-iHt/hbar) = exp(-i F^2 t^3/(6 m hbar)) exp(i F t x/hbar)
#                    exp(-i F t^2 p/(2 m hbar)) exp(-i p^2 t/(2 m hbar)).
# Symbols: x position, p momentum, E energy, t time, m mass, sigma packet width.
# The worked example is in atomic units (hbar = m = 1).
import numpy as np
import sympy as sp
from scipy.special import airy
from scipy.integrate import simpson
from scipy.constants import physical_constants as pc


def length_scale(F, m, hbar):
    return (hbar**2 / (2 * m * F))**(1 / 3)


def psi_energy(E, x, F, m=1.0, hbar=1.0):
    ell = length_scale(F, m, hbar)
    return airy(-(x + E / F) / ell)[0] / (ell * np.sqrt(F))


def phi_energy(E, p, F, m=1.0, hbar=1.0):
    phase = (E * p - p**3 / (6 * m)) / (hbar * F)
    return np.exp(1j * phase) / np.sqrt(2 * np.pi * hbar * F)


# ---- Symbolic tests of the time-dependent formulas, all constants kept ----
P, X, Y, T, M, HB, FF, A, B, S = sp.symbols("p x y t m hbar F a b s", positive=True)
cubic = ((P + FF * T)**3 - P**3) / (6 * M * FF)
gauge_phase = sp.integrate(sp.expand((P + FF * S)**2 / (2 * M)), (S, 0, T))
assert sp.simplify(cubic - gauge_phase) == 0
# Evolved momentum amplitude exp(log_amp), with a Gaussian start
log_amp = (-sp.I * (P**3 - (P - FF * T)**3) / (6 * M * HB * FF)
           - A * (P - FF * T)**2 + B * (P - FF * T))
residual = (sp.I * HB * sp.diff(log_amp, T) - P**2 / (2 * M)
            + sp.I * HB * FF * sp.diff(log_amp, P))
assert sp.simplify(sp.expand(residual)) == 0
# Position-space kernel exp(log_kernel), constant prefactor omitted
log_kernel = -sp.log(T) / 2 + sp.I / HB * (
    M * (X - Y)**2 / (2 * T) + FF * T * (X + Y) / 2 - FF**2 * T**3 / (24 * M))
residual = (sp.I * HB * sp.diff(log_kernel, T) + HB**2 / (2 * M)
            * (sp.diff(log_kernel, X, 2) + sp.diff(log_kernel, X)**2) + FF * X)
assert sp.simplify(sp.expand(residual)) == 0

# ---- Airy functions with unequal constants, so that wrong powers would fail ----
hb, mm, ff = 0.7, 1.3, 0.4
ell_test = length_scale(ff, mm, hb)
eta = hb / ell_test
u = np.linspace(-9 * eta, 9 * eta, 4001)
contour = u - 1j * eta
fourier_error = 0.0
for energy in (-0.6, 0.5):
    for position in (-2.0, 0.3, 3.0):
        integrand = (phi_energy(energy, contour, ff, mm, hb)
                     * np.exp(1j * contour * position / hb))
        value = np.sum(integrand) * (u[1] - u[0]) / np.sqrt(2 * np.pi * hb)
        fourier_error = max(fourier_error, abs(
            value - psi_energy(energy, position, ff, mm, hb)))
        h = 1e-3
        left, mid, right = [psi_energy(energy, position + d, ff, mm, hb)
                            for d in (-h, 0.0, h)]
        h_psi = -hb**2 / (2 * mm) * (left - 2 * mid + right) / h**2 - ff * position * mid
        assert abs(h_psi - energy * mid) < 1e-5
assert fourier_error < 1e-9

# Energy packets built in position space must inherit the overlaps of their weights
w = 0.5
energies = np.linspace(-4.0, 4.6, 431)
dE_test = energies[1] - energies[0]
xs = np.linspace(-25.0, 40.0, 1301)
weights = np.array([np.exp(-(energies - c0)**2 / (2 * w**2)) for c0 in (0.0, 0.6)])
packets = weights @ psi_energy(energies[:, None], xs[None, :], ff, mm, hb) * dE_test
overlap_x = packets @ packets.T * (xs[1] - xs[0])
overlap_E = weights @ weights.T * dE_test
normalization_error = np.max(np.abs(overlap_x - overlap_E))
assert normalization_error < 1e-6

# ---- Worked example: Gaussian packet, atomic units ----
F, sigma, p0, t = 0.1, 2.0, -0.5, 12.0
ell = length_scale(F, 1.0, 1.0)
x = np.linspace(-40.0, 40.0, 401)
dx = x[1] - x[0]


def free_packet(pos, time):
    gamma = 1 + 1j * time / (2 * sigma**2)
    return ((2 * np.pi * sigma**2)**-0.25 / np.sqrt(gamma)
            * np.exp(-(pos - p0 * time)**2 / (4 * sigma**2 * gamma)
                     + 1j * (p0 * pos - p0**2 * time / 2)))


def momentum_packet(p):
    return (2 * sigma**2 / np.pi)**0.25 * np.exp(-sigma**2 * (p - p0)**2)


start = free_packet(x, 0.0)

# Energy amplitudes from Airy functions in x, and from phases in p
E = np.linspace(-4.0, 6.0, 1001)
dE = E[1] - E[0]
airy_table = psi_energy(E[:, None], x[None, :], F)
c = airy_table @ start * dx
p = np.linspace(p0 - 2.5, p0 + 2.5, 501)
dp = p[1] - p[0]


def amplitude_from_p(en):
    return np.conj(phi_energy(en[:, None], p[None, :], F)) @ momentum_packet(p) * dp


assert np.max(np.abs(c - amplitude_from_p(E))) < 1e-7
density_E = np.abs(c)**2
total = np.sum(density_E) * dE
mean_E = np.sum(E * density_E) * dE
spread_E = np.sqrt(np.sum((E - mean_E)**2 * density_E) * dE)
sigma_p = 1 / (2 * sigma)
mean_E_moments = (p0**2 + sigma_p**2) / 2
spread_E_moments = np.sqrt(p0**2 * sigma_p**2 + sigma_p**4 / 2 + F**2 * sigma**2)
assert abs(total - 1) < 1e-7
assert abs(mean_E - mean_E_moments) < 1e-7
assert abs(spread_E - spread_E_moments) < 1e-6
zero_index = int(np.argmin(np.abs(E)))
negative_share = simpson(density_E[:zero_index + 1], x=E[:zero_index + 1])
nodes, node_weights = np.polynomial.legendre.leggauss(400)
negative_check = np.sum(2 * node_weights * np.abs(amplitude_from_p(2 * nodes - 2))**2)
assert abs(negative_share - negative_check) < 1e-6

# Momentum-space reconstruction with energies restricted to |E| < cutoff
p_view = np.linspace(p0 - 1.0, p0 + 1.0, 101)
target = momentum_packet(p_view)
cutoffs = [0.5, 1.0, 2.0, 4.0]
cutoff_errors = []
for cutoff in cutoffs:
    en = cutoff * nodes
    rebuilt = (cutoff * node_weights * amplitude_from_p(en)) @ phi_energy(
        en[:, None], p_view[None, :], F)
    cutoff_errors.append(np.max(np.abs(rebuilt - target)) / np.max(target))
assert all(b < a for a, b in zip(cutoff_errors, cutoff_errors[1:]))
assert cutoff_errors[-1] < 1e-6

# Time evolution: grid diagonalization is the reference for three formulas
index = np.arange(len(x))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 6, (1 - 2 * (diff % 2)) / safe**2) / dx**2
levels, vectors = np.linalg.eigh(kinetic - np.diag(F * x))
grid_state = vectors @ (np.exp(-1j * levels * t) * (vectors.T @ start))

impulse = F * t
displacement = F * t**2 / 2
cubic_phase = F**2 * t**3 / 6
without_cubic = np.exp(1j * impulse * x) * free_packet(x - displacement, t)
ah_state = np.exp(-1j * cubic_phase) * without_cubic
airy_state = (np.exp(-1j * E * t) * c) @ airy_table * dE
kernel = np.sqrt(1 / (2j * np.pi * t)) * np.exp(1j * (
    (x[:, None] - x[None, :])**2 / (2 * t)
    + F * t * (x[:, None] + x[None, :]) / 2 - F**2 * t**3 / 24))
kernel_state = kernel @ start * dx
errors = [np.max(np.abs(state - grid_state))
          for state in (ah_state, airy_state, kernel_state)]
assert max(errors) < 1e-6
measured_phase = -np.angle(np.vdot(without_cubic, grid_state))
assert abs(np.exp(1j * measured_phase) - np.exp(1j * cubic_phase)) < 1e-6

density = np.abs(grid_state)**2
mean_x = np.sum(x * density) * dx
width_x = np.sqrt(np.sum((x - mean_x)**2 * density) * dx)
mean_p = np.real(np.vdot(grid_state, np.gradient(grid_state, dx, edge_order=2)
                         * -1j)) * dx
k = 2 * np.pi * np.fft.fftfreq(len(x), dx)
power = np.abs(np.fft.fft(grid_state))**2
mean_p = np.sum(k * power) / np.sum(power)
free_width = sigma * np.sqrt(1 + (t / (2 * sigma**2))**2)
assert abs(mean_x - (p0 * t + displacement)) < 1e-6
assert abs(width_x - free_width) < 1e-6
assert abs(mean_p - (p0 + impulse)) < 1e-6

# ---- Printed numbers ----
bohr_nm = pc["atomic unit of length"][0] * 1e9
time_fs = pc["atomic unit of time"][0] * 1e15
field_si = pc["atomic unit of electric field"][0]
print(f"Force F = {F:.3f} hartree/bohr")
print(f"Field strength = {F * field_si:.4e} V/m")
print(f"Initial width sigma = {sigma:.3f} bohr")
print(f"Initial mean momentum = {p0:.3f} a.u.")
print(f"Evolution time = {t:.3f} a.u. = {t * time_fs:.5f} fs")
print(f"Airy length ell = {ell:.6f} bohr")
print(f"Airy energy F*ell = {F * ell:.6f} hartree")
print(f"psi_E at E=0, x=0: {psi_energy(0.0, 0.0, F):.6f} a.u.")
print(f"Largest Fourier-Airy difference = {fourier_error:.1e} (test units)")
print(f"Largest packet-overlap difference = {normalization_error:.1e} (test units)")
for en in (-0.2, 0.0, 0.2, 0.4):
    j = int(np.argmin(np.abs(E - en)))
    print(f"Energy density at E={en:.1f} hartree: {density_E[j]:.6f} 1/hartree")
print(f"Total energy probability = {total:.8f}")
print(f"Probability of E<0 = {negative_share:.6f}")
print(f"Mean energy = {mean_E:.6f} hartree")
print(f"Energy standard deviation = {spread_E:.6f} hartree")
for cutoff, error in zip(cutoffs, cutoff_errors):
    print(f"Cutoff |E|<{cutoff:.1f} hartree: max error/peak = {error:.2e}")
print(f"Impulse F*t = {impulse:.4f} a.u.")
print(f"Displacement F*t^2/(2m) = {displacement:.4f} bohr")
print(f"Cubic phase from formula = {cubic_phase:.6f} rad")
print(f"Cubic phase from grid evolution = {measured_phase:.6f} rad")
print(f"Final mean position (grid) = {mean_x:.6f} bohr = {mean_x * bohr_nm:.6f} nm")
print(f"Final mean momentum (grid) = {mean_p:.6f} a.u.")
print(f"Final width (grid) = {width_x:.6f} bohr")
print(f"Final width without field (formula) = {free_width:.6f} bohr")
sample = int(np.argmin(np.abs(x - 2.0)))
for name, state in (("grid", grid_state), ("Avron-Herbst", ah_state),
                    ("Airy expansion", airy_state), ("kernel", kernel_state)):
    z = state[sample]
    print(f"psi(x=2 bohr,t), {name}: {z.real:.6f} {z.imag:+.6f}i bohr^-1/2")
for name, error in zip(("Avron-Herbst", "Airy expansion", "kernel"), errors):
    print(f"Max difference from grid, {name}: {error:.1e} bohr^-1/2")
print("PASS")
```

Printed output:

```
Force F = 0.100 hartree/bohr
Field strength = 5.1422e+10 V/m
Initial width sigma = 2.000 bohr
Initial mean momentum = -0.500 a.u.
Evolution time = 12.000 a.u. = 0.29027 fs
Airy length ell = 1.709976 bohr
Airy energy F*ell = 0.170998 hartree
psi_E at E=0, x=0: 0.656557 a.u.
Largest Fourier-Airy difference = 9.1e-14 (test units)
Largest packet-overlap difference = 1.3e-14 (test units)
Energy density at E=-0.2 hartree: 0.536422 1/hartree
Energy density at E=0.0 hartree: 1.352076 1/hartree
Energy density at E=0.2 hartree: 1.674618 1/hartree
Energy density at E=0.4 hartree: 0.971589 1/hartree
Total energy probability = 1.00000000
Probability of E<0 = 0.254037
Mean energy = 0.156250 hartree
Energy standard deviation = 0.239954 hartree
Cutoff |E|<0.5 hartree: max error/peak = 1.98e-01
Cutoff |E|<1.0 hartree: max error/peak = 1.68e-02
Cutoff |E|<2.0 hartree: max error/peak = 4.38e-05
Cutoff |E|<4.0 hartree: max error/peak = 7.25e-11
Impulse F*t = 1.2000 a.u.
Displacement F*t^2/(2m) = 7.2000 bohr
Cubic phase from formula = 2.880000 rad
Cubic phase from grid evolution = 2.880000 rad
Final mean position (grid) = 1.200000 bohr = 0.063501 nm
Final mean momentum (grid) = 0.700000 a.u.
Final width (grid) = 3.605551 bohr
Final width without field (formula) = 3.605551 bohr
psi(x=2 bohr,t), grid: 0.325020 +0.048147i bohr^-1/2
psi(x=2 bohr,t), Avron-Herbst: 0.325020 +0.048147i bohr^-1/2
psi(x=2 bohr,t), Airy expansion: 0.325020 +0.048147i bohr^-1/2
psi(x=2 bohr,t), kernel: 0.325020 +0.048147i bohr^-1/2
Max difference from grid, Avron-Herbst: 7.2e-14 bohr^-1/2
Max difference from grid, Airy expansion: 7.2e-14 bohr^-1/2
Max difference from grid, kernel: 7.0e-14 bohr^-1/2
PASS
```
